**Spin levels of a bis(diazadiene)cobalt precursor**

The program diagonalizes $H=J\,\mathbf S_{\rm Co}\cdot(\mathbf s_1+\mathbf s_2)$ for a cobalt spin $3/2$ and two ligand spins $1/2$, with positive $J$ antiferromagnetic. It asserts that the 16 states form a doublet at $-5J/2$, quartets at $-J$ and $0$, and a sextet at $3J/2$. It also asserts the explicit doublet vector, its $g$ factor, the thermal moment, and the conditions on unequal, ligand–ligand and three-centre couplings. For the chosen $J=100$ meV the gap is 150 meV, and the doublet holds 97.4% of the population at 400 K. With rough values for four neglected spin terms together, the gap is 122 meV. A separate five-orbital electron model is asserted to approach the spin model at weak hopping and to keep a doublet ground state at the hopping used. There the output shows 8% charge-transfer weight. The first gap is 13% larger than in the spin model, mainly because low-spin cobalt states mix in, and this excess depends strongly on the rough value of the Hund coupling.

## Program and output

```python
"""Heisenberg model of a bis(diazadiene)cobalt precursor.
Result under test: H = J S_Co.(s1+s2), S_Co=3/2, s1=s2=1/2, J>0,
has levels -5J/2 (doublet), -J and 0 (quartets), 3J/2 (sextet).
L = s1+s2 is the ligand spin and S = S_Co+L the total spin.
Extra terms: Jp s1.s2; K[(S_Co.s1)(S_Co.s2)+h.c.]; D(Sz_Co^2-5/4).
Energies are in meV in the spin model and in eV in the electron model.
"""
import numpy as np
import scipy.sparse as sparse
from scipy.constants import k as boltzmann, e as charge, physical_constants


def spin_matrices(s):
    m = np.arange(s, -s - 1, -1)
    raising = np.diag(np.sqrt(s*(s + 1) - m[1:]*(m[1:] + 1)), 1)
    return [(raising + raising.T)/2, (raising - raising.T)/2j, np.diag(m)]


def dot(a, b):
    return sum(x @ y for x, y in zip(a, b))


one2, one4 = np.eye(2), np.eye(4)
cobalt = [np.kron(np.kron(a, one2), one2) for a in spin_matrices(1.5)]
lig1 = [np.kron(np.kron(one4, a), one2) for a in spin_matrices(0.5)]
lig2 = [np.kron(np.kron(one4, one2), a) for a in spin_matrices(0.5)]
ligands = [a + b for a, b in zip(lig1, lig2)]
total = [a + b for a, b in zip(cobalt, ligands)]
S2, L2 = dot(total, total), dot(ligands, ligands)
bond1, bond2 = dot(cobalt, lig1), dot(cobalt, lig2)
three_centre = bond1 @ bond2 + bond2 @ bond1
anisotropy = cobalt[2] @ cobalt[2] - 1.25*np.eye(16)


def hamiltonian(J1, J2, Jp=0.0, K=0.0, D=0.0):
    return (J1*bond1 + J2*bond2 + Jp*dot(lig1, lig2)
            + K*three_centre + D*anisotropy)


def expect(op, v):
    return np.vdot(v, op @ v).real


def ground_S2(H):
    return expect(S2, np.linalg.eigh(H)[1][:, 0])


# Spectrum, degeneracies and quantum numbers
J = 100.0
H = hamiltonian(J, J)
energy, vec = np.linalg.eigh(H)
groups = [(0.5, 1, 0, 2), (1.5, 1, 2, 6), (1.5, 0, 6, 10), (2.5, 1, 10, 16)]
levels = []
for S, L, first, last in groups:
    formula = J/2*(S*(S + 1) - 15/4 - L*(L + 1))
    assert np.allclose(energy[first:last], formula, atol=1e-9)
    for n in range(first, last):
        assert abs(expect(S2, vec[:, n]) - S*(S + 1)) < 1e-9
        assert abs(expect(L2, vec[:, n]) - L*(L + 1)) < 1e-9
    levels.append(energy[first:last].mean())
gap = levels[1] - levels[0]
assert abs(np.linalg.eigvalsh(bond1)[0] + 1.25) < 1e-12
assert abs(ground_S2(-H) - 8.75) < 1e-9

# Explicit doublet vector; ligand triplet components written out
up, down = np.array([1., 0.]), np.array([0., 1.])
triplet = {1: np.kron(up, up), -1: np.kron(down, down),
           0: (np.kron(up, down) + np.kron(down, up))/np.sqrt(2)}
doublet = (np.sqrt(1/2)*np.kron(one4[0], triplet[-1])
           - np.sqrt(1/3)*np.kron(one4[1], triplet[0])
           + np.sqrt(1/6)*np.kron(one4[2], triplet[1]))
assert np.allclose(H @ doublet, -2.5*J*doublet, atol=1e-9)
for bond in (bond1, bond2):
    assert np.allclose(bond @ doublet, -1.25*doublet, atol=1e-12)
sz_co, sz_l1, sz_l2 = [expect(a[2], doublet) for a in (cobalt, lig1, lig2)]
assert np.allclose([sz_co, sz_l1, sz_l2], [5/6, -1/6, -1/6])

# Doublet g factor from a numerical Zeeman splitting
g_co, g_lig, field = 2.2, 2.0, 1e-3
ez = np.linalg.eigvalsh(H + field*(g_co*cobalt[2] + g_lig*ligands[2]))
g_doublet = (ez[1] - ez[0])/field
assert abs(g_doublet - (5*g_co - 2*g_lig)/3) < 1e-6

# Unequal couplings, including one case in which the doublet must lose
for J1, J2 in [(110, 90), (150, 10), (100, -10), (40, 170)]:
    e = np.linalg.eigvalsh(hamiltonian(J1, J2))
    mean, diff = (J1 + J2)/2, J1 - J2
    root = np.sqrt(mean**2/4 + 15*diff**2/16)
    predicted = np.sort([-2.5*mean]*2 + [-mean/2 - root]*4
                        + [-mean/2 + root]*4 + [1.5*mean]*6)
    assert np.allclose(e, predicted, atol=1e-9)
    wanted = 0.75 if min(J1, J2) > 0 else 3.75
    assert abs(ground_S2(hamiltonian(J1, J2)) - wanted) < 1e-9

# Limits of the doublet against extra exchange terms
Jp_limit, K_limit = 2.5*J, J/3
for factor, wanted in [(0.99, 0.75), (1.01, 3.75)]:
    assert abs(ground_S2(hamiltonian(J, J, Jp=factor*Jp_limit)) - wanted) < 1e-8
    assert abs(ground_S2(hamiltonian(J, J, K=factor*K_limit)) - wanted) < 1e-8
X = dot(cobalt, ligands)
assert np.allclose(three_centre, X @ X + X/2 - 15/8*np.eye(16))

# Second-order anisotropy shift; third order is relatively of size D/J
for D_small in (0.1, -0.1):
    e = np.linalg.eigvalsh(hamiltonian(J, J, D=D_small))
    assert abs((e[0] - energy[0])/(-7*D_small**2/(12*J)) - 1) < 0.01

# Populations, and moment from the field curvature of log Z
kB = boltzmann/charge*1000
g_free = abs(physical_constants["electron g factor"][0])
thermal = []


def log_partition(b, T):
    e = np.linalg.eigvalsh(H + b*g_free*total[2])
    return np.log(np.exp(-(e - energy[0])/(kB*T)).sum())


for T in (300.0, 400.0):
    weights = np.array([(2*S + 1)*np.exp(-(E - levels[0])/(kB*T))
                        for (S, L, a, b), E in zip(groups, levels)])
    p = weights/weights.sum()
    mu = g_free*np.sqrt(sum(w*S*(S + 1) for w, (S, L, a, b) in zip(p, groups)))
    b = 0.5
    curve = (log_partition(b, T) - 2*log_partition(0, T)
             + log_partition(-b, T))/b**2
    # finite-field error is of order (b/kT)^2
    assert abs(np.sqrt(3*curve)*kB*T/mu - 1) < 1e-3
    thermal.append((T, p, mu))

# Rough sizes of neglected spin terms, one at a time and together
Jp, K, D, asym = 20.0, 5.0, 5.0, 0.10
J1, J2 = J*(1 + asym), J*(1 - asym)
cases = {"unequal J": hamiltonian(J1, J2),
         "ligand exchange": hamiltonian(J, J, Jp=Jp),
         "three-centre": hamiltonian(J, J, K=K),
         "anisotropy": hamiltonian(J, J, D=D),
         "all four": hamiltonian(J1, J2, Jp, K, D)}
case_gaps = {}
for name, matrix in cases.items():
    e, v = np.linalg.eigh(matrix)
    assert e[1] - e[0] < 1e-8 and e[2] - e[0] > 0.1*J
    assert abs(expect(S2, v[:, 0]) - 0.75) < 0.05
    case_gaps[name] = e[2] - e[0]
D_shift = np.linalg.eigvalsh(cases["anisotropy"])[0] - energy[0]

# Electron model: orbitals 0,1,2 on cobalt, 3 and 4 on the ligands
lower = sparse.csr_matrix([[0., 1.], [0., 0.]])
parity = sparse.diags([1., -1.])
ann = []
for mode in range(10):
    op = sparse.identity(1)
    for q in range(10):
        factor = parity if q < mode else lower if q == mode else one2
        op = sparse.kron(op, factor, format="csr")
    ann.append(op)
number = [a.T @ a for a in ann]
occupation = np.array([n.diagonal() for n in number])
sector = np.where((occupation[0::2].sum(0) == 3)
                  & (occupation[1::2].sum(0) == 2))[0]


def electron_S2(orbitals):
    plus = sum(ann[2*o].T @ ann[2*o + 1] for o in orbitals)
    z = sum(number[2*o] - number[2*o + 1] for o in orbitals)/2
    return plus.T @ plus + z @ z + z


def restrict(op):
    return op.tocsr()[sector][:, sector].toarray()


U, hund = 4.0, 0.5
transfer_cost = U + 7*hund/4
repulsion = restrict(sum(number[2*o] @ number[2*o + 1] for o in range(5)))
cobalt_S2 = restrict(electron_S2(range(3)))
all_S2 = restrict(electron_S2(range(5)))
hop = sum(ann[2*a + s].T @ ann[2*b + s]
          for a, b in ((0, 3), (1, 4)) for s in (0, 1))
hop = restrict(hop + hop.T)
orbital_count = occupation[0::2, sector] + occupation[1::2, sector]
neutral = np.all(orbital_count == 1, axis=0)


def electron_model(exchange):
    t = np.sqrt(3*exchange*transfer_cost/4)
    matrix = (U*repulsion - hund*(cobalt_S2 - 3.75*np.eye(len(sector)))
              - t*hop)
    return t, *np.linalg.eigh(matrix)


# In the weak-hopping limit the gaps must approach the spin model
_, weak, _ = electron_model(1e-3)
assert np.allclose((weak[1:4] - weak[0])/1e-3, [1.5, 2.5, 4.0], rtol=0.02)
t, strong, states = electron_model(J/1000)
assert abs(expect(all_S2, states[:, 0]) - 0.75) < 1e-8
assert strong[1] - strong[0] > 1e-3
ionic = 1 - np.sum(states[neutral, 0]**2)

print(f"J (rough, chosen) = {J:.1f} meV; number of states = {len(energy)}")
for (S, L, a, b), E in zip(groups, levels):
    print(f"level S={S:.1f}, L={L}: E={E:.1f} meV, E/J={E/J:.2f}, states={b-a}")
print(f"doublet-quartet gap = {gap:.1f} meV = {gap/kB:.0f} K")
print(f"doublet Sz: Co {sz_co:.4f}, ligands {sz_l1:.4f}, {sz_l2:.4f}")
for T, p, mu in thermal:
    print(f"T={T:.0f} K: kT={kB*T:.2f} meV, moment={mu:.3f} Bohr magnetons")
    print("  populations in level order (%): "
          + ", ".join(f"{100*x:.3f}" for x in p))
print(f"doublet-only moment = {g_free*np.sqrt(0.75):.3f} Bohr magnetons")
print(f"limits: ligand exchange {Jp_limit:.1f} meV, three-centre {K_limit:.2f} meV")
print(f"rough terms: asymmetry {100*asym:.0f} %, Jp={Jp:.1f}, K={K:.1f}, D={D:.1f} meV")
for name, value in case_gaps.items():
    print(f"gap with {name} = {value:.2f} meV")
print(f"doublet shift from anisotropy = {D_shift:.3f} meV")
print(f"rough g: Co {g_co:.2f}, ligand {g_lig:.2f}; doublet g = {g_doublet:.4f}")
print(f"electron model: U={U:.2f}, Hund={hund:.2f}, hopping={t:.3f} eV")
print(f"charge-transfer cost = {transfer_cost:.3f} eV")
for n in range(4):
    print(f"electron level {n}: {1000*(strong[n]-strong[0]):.1f} meV, "
          f"S(S+1)={expect(all_S2, states[:, n]):.2f}")
print(f"charge-transfer weight in ground state = {100*ionic:.2f} %")
change = 100*(1000*(strong[1] - strong[0])/gap - 1)
print(f"first-gap difference from the spin model = {change:.1f} %")
print("checks complete")
```

Printed output:

```
J (rough, chosen) = 100.0 meV; number of states = 16
level S=0.5, L=1: E=-250.0 meV, E/J=-2.50, states=2
level S=1.5, L=1: E=-100.0 meV, E/J=-1.00, states=4
level S=1.5, L=0: E=0.0 meV, E/J=0.00, states=4
level S=2.5, L=1: E=150.0 meV, E/J=1.50, states=6
doublet-quartet gap = 150.0 meV = 1741 K
doublet Sz: Co 0.8333, ligands -0.1667, -0.1667
T=300 K: kT=25.85 meV, moment=1.755 Bohr magnetons
  populations in level order (%): 99.387, 0.600, 0.013, 0.000
T=400 K: kT=34.47 meV, moment=1.824 Bohr magnetons
  populations in level order (%): 97.351, 2.509, 0.138, 0.003
doublet-only moment = 1.734 Bohr magnetons
limits: ligand exchange 250.0 meV, three-centre 33.33 meV
rough terms: asymmetry 10 %, Jp=20.0, K=5.0, D=5.0 meV
gap with unequal J = 146.38 meV
gap with ligand exchange = 150.00 meV
gap with three-centre = 127.50 meV
gap with anisotropy = 149.26 meV
gap with all four = 122.02 meV
doublet shift from anisotropy = -0.146 meV
rough g: Co 2.20, ligand 2.00; doublet g = 2.3333
electron model: U=4.00, Hund=0.50, hopping=0.605 eV
charge-transfer cost = 4.875 eV
electron level 0: 0.0 meV, S(S+1)=0.75
electron level 1: 169.3 meV, S(S+1)=3.75
electron level 2: 254.9 meV, S(S+1)=3.75
electron level 3: 414.1 meV, S(S+1)=8.75
charge-transfer weight in ground state = 8.19 %
first-gap difference from the spin model = 12.9 %
checks complete
```
